# Counting p electrons and vacancies in rocksalt Ge–Sb–Te alloys: a program that tests the result

```python
# Result under test: (GeTe)m(Sb2Te3)n on a rocksalt lattice has the cation
# vacancy fraction n/(m+3n), and this leaves six p electrons per Te once each
# atom has filled its valence s shell. No other fraction does so at fixed Ge:Sb.
# Also tested: if Te p levels lie below all cation p levels and electrons hop
# only between Te and cations, the lower group has three p states per Te.
# m, n: formula integers; energies in eV; each spatial state holds 2 electrons.
from fractions import Fraction
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit
from pyscf import gto, dft

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]


def fill_shells(energies, electrons):
    """Fill degenerate shells from below, spreading electrons evenly."""
    occupation = np.zeros(len(energies))
    shells, start, left = [], 0, electrons
    while left > 0:
        stop = start
        while stop < len(energies) and energies[stop] - energies[start] < 1e-3:
            stop += 1
        put = min(left, 2 * (stop - start))
        occupation[start:stop] = put / (stop - start)
        shells.append((energies[start], stop - start, put))
        left -= put
        start = stop
    return occupation, shells


def atomic_valence(element):
    """Spherical LDA atom: s level, p level (eV), p electrons."""
    core = {} if element == "Ge" else {element: "def2-tzvp"}
    charge = gto.charge(element)
    mol = gto.M(atom=element + " 0 0 0", basis="def2-tzvp", ecp=core,
                spin=charge % 2, verbose=0)
    mf = dft.rks.RKS(mol)
    mf.xc = "lda,vwn"
    mf.max_cycle = 100
    mf.get_occ = lambda mo_energy=None, mo_coeff=None: fill_shells(
        mo_energy, mol.nelectron)[0]
    mf.kernel()
    assert mf.converged
    shells = fill_shells(mf.mo_energy, mol.nelectron)[1]
    (e_s, deg_s, n_s), (e_p, deg_p, n_p) = shells[-2:]
    assert (deg_s, n_s, deg_p) == (1, 2, 3) and e_s < e_p
    return e_s * HARTREE_EV, e_p * HARTREE_EV, int(n_p)


atoms = {el: atomic_valence(el) for el in ("Ge", "Sb", "Te")}
p_electrons = {el: atoms[el][2] for el in atoms}
e_te = atoms["Te"][1]
e_cation = min(atoms["Ge"][1], atoms["Sb"][1])
assert e_te < e_cation

# Explicit atom lists, and a scan over every possible number of vacancies
compositions_checked = 0
for m, n in product(range(13), repeat=2):
    if m + n == 0:
        continue
    formula = ["Ge", "Te"] * m + ["Sb", "Sb", "Te", "Te", "Te"] * n
    te = formula.count("Te")
    cations = [el for el in formula if el != "Te"]
    assert Fraction(te - len(cations), te) == Fraction(n, m + 3 * n)
    assert sum(p_electrons[el] for el in formula) == 6 * te
    mean_p = Fraction(sum(p_electrons[el] for el in cations), len(cations))
    solutions = [v for v in range(te + 1)
                 if (te - v) * mean_p + te * p_electrons["Te"] == 6 * te]
    assert solutions == [te - len(cations)]
    compositions_checked += 1

# Periodic rocksalt cell with random cation-site occupation
SHAPE = (4, 4, 10)
SITES = list(product(*(range(size) for size in SHAPE)))
CATION_SITES = [s for s in SITES if sum(s) % 2 == 0]
TE_SITES = [s for s in SITES if sum(s) % 2 == 1]
PP_SIGMA, PP_PI = 2.0, -0.5
SS_SIGMA, SP_SIGMA, PP_SECOND = -1.0, 1.2, 0.3
STEPS = [np.array(d) for d in product((-1, 0, 1), repeat=3)
         if sum(abs(c) for c in d) in (1, 2)]


def random_crystal(n_ge, n_sb, seed):
    order = np.random.default_rng(seed).permutation(len(CATION_SITES))
    crystal = {s: "Te" for s in TE_SITES}
    for rank, index in enumerate(order[:n_ge + n_sb]):
        crystal[CATION_SITES[index]] = "Ge" if rank < n_ge else "Sb"
    return crystal


def hamiltonian(crystal, extended=False):
    """Nearest-neighbour p model; extended adds s orbitals and second hops."""
    first = 0 if extended else 1
    width = 4 - first
    number = {site: k for k, site in enumerate(crystal)}
    h = np.zeros((width * len(crystal),) * 2)
    for site, i in number.items():
        e_s, e_p, _ = atoms[crystal[site]]
        rows = slice(width * i, width * (i + 1))
        h[rows, rows] += np.diag([e_s, e_p, e_p, e_p][first:])
        for step in STEPS:
            second = int(np.abs(step).sum()) == 2
            if second and not extended:
                continue
            target = tuple(int(c) for c in (np.array(site) + step) % SHAPE)
            if target not in number:
                continue
            unit = step / np.linalg.norm(step)
            block = np.zeros((4, 4))
            if second:
                block[1:, 1:] = PP_SECOND * np.outer(unit, unit)
            else:
                block[0, 0] = SS_SIGMA
                block[0, 1:] = SP_SIGMA * unit
                block[1:, 0] = -SP_SIGMA * unit
                block[1:, 1:] = ((PP_SIGMA - PP_PI) * np.outer(unit, unit)
                                 + PP_PI * np.eye(3))
            j = number[target]
            h[rows, width * j:width * (j + 1)] += block[first:, first:]
    assert np.allclose(h, h.T)
    return h


def checked_p_levels(crystal):
    """Diagonalize and test the predicted numbers of lower and upper states."""
    levels = np.linalg.eigvalsh(hamiltonian(crystal))
    te = len(TE_SITES)
    assert np.sum(levels <= e_te + 1e-8) == 3 * te
    assert np.sum(levels >= e_cation - 1e-8) == 3 * (len(crystal) - te)
    return levels


def count_p(crystal):
    return sum(p_electrons[el] for el in crystal.values())


for m, n in ((1, 0), (5, 1), (2, 1), (1, 1)):
    units = len(CATION_SITES) // (m + 3 * n)
    assert units * (m + 3 * n) == len(CATION_SITES)
    for seed in (1, 2):
        trial = random_crystal(units * m, units * 2 * n, seed)
        trial_levels = checked_p_levels(trial)
        assert count_p(trial) == 2 * np.sum(trial_levels <= e_te + 1e-8)

# Worked example: Ge2Sb2Te5
m, n = 2, 1
n_te = len(TE_SITES)
units = n_te // (m + 3 * n)
crystal = random_crystal(units * m, units * 2 * n, 7)
levels = checked_p_levels(crystal)
filled = 3 * n_te
gap = levels[filled] - levels[filled - 1]
assert gap >= e_cation - e_te - 1e-8

# No vacancies, same Ge:Sb ratio
full = random_crystal(n_te // 2, n_te // 2, 7)
full_levels = checked_p_levels(full)
excess = count_p(full) - 2 * int(np.sum(full_levels <= e_te + 1e-8))
assert excess > 0

# One further Ge atom removed
poorer = dict(crystal)
del poorer[next(s for s in poorer if poorer[s] == "Ge")]
poorer_levels = checked_p_levels(poorer)
holes = 2 * int(np.sum(poorer_levels <= e_te + 1e-8)) - count_p(poorer)
assert holes == 2

# Effects left out of the nearest-neighbour p model
ext_levels, ext_states = np.linalg.eigh(hamiltonian(crystal, extended=True))
ext_filled = len(crystal) + 3 * n_te
assert 2 * ext_filled == count_p(crystal) + 2 * len(crystal)
ext_gap = ext_levels[ext_filled] - ext_levels[ext_filled - 1]
below = ext_levels[ext_filled - 21:ext_filled]
above = ext_levels[ext_filled:ext_filled + 21]
spacing = (below[-1] - below[0] + above[-1] - above[0]) / 40
s_population = 2 * np.sum(ext_states[0::4, :ext_filled] ** 2) / len(crystal)

temperature = 85 + const.zero_Celsius
kt = const.k * temperature / const.e


def excited_per_te(energies, n_filled):
    """Neutral-cell electrons above the filled group, per Te."""
    lower, upper = energies[:n_filled], energies[n_filled:]

    def imbalance(mu):
        return (np.sum(expit((mu - upper) / kt))
                - np.sum(expit((lower - mu) / kt)))

    mu = brentq(imbalance, energies[0], energies[-1], xtol=1e-13)
    return 2 * np.sum(expit((mu - upper) / kt)) / n_te


thermal_simple = excited_per_te(levels, filled)
thermal_extended = excited_per_te(ext_levels, ext_filled)

lattice_nm, hole_density = 0.60, 1e20
te_density = 4 / (lattice_nm * 1e-7) ** 3
holes_per_te = hole_density / te_density
extra_vacancy = holes_per_te / holes

print("Pairs (m, n) checked by explicit count:", compositions_checked)
for el, (e_s, e_p, n_p) in atoms.items():
    print(f"{el} atom, LDA: s level {e_s:.2f} eV, p level {e_p:.2f} eV, "
          f"p electrons {n_p}")
print(f"Lower bound on gap, cation minus Te p level: {e_cation-e_te:.2f} eV")
print("Example Ge2Sb2Te5: m =", m, " n =", n)
print("Vacancy fraction of cation sites:", Fraction(n, m + 3 * n))
names = list(crystal.values())
print("Cell: lattice sites", len(SITES), " Ge", names.count("Ge"), " Sb",
      names.count("Sb"), " Te", n_te, " vacancies", len(SITES) - len(crystal))
print("p electrons in cell:", count_p(crystal))
print("p electrons per Te:", count_p(crystal) / n_te)
print("p electrons per lattice site:", count_p(crystal) / len(SITES))
print(f"p electrons per atom: {count_p(crystal)/len(crystal):.3f}")
print("p states in lower group:", filled, " upper group:", len(levels)-filled)
print(f"Hoppings: pp sigma {PP_SIGMA} eV, pp pi {PP_PI} eV")
print(f"Gap of nearest-neighbour p model: {gap:.2f} eV")
print("Vacancies all filled: p electrons per Te", count_p(full) / n_te)
print("Vacancies all filled: electrons above gap in cell", excess)
print("One further Ge removed: holes in cell", holes)
print(f"Extended model: ss {SS_SIGMA} eV, sp {SP_SIGMA} eV, "
      f"second-neighbour pp sigma {PP_SECOND} eV")
print("Extended model: filled spatial states", ext_filled)
print(f"Extended model: spacing at filling level {ext_gap:.3f} eV")
print(f"Extended model: mean spacing of nearby levels {spacing:.3f} eV")
print(f"Extended model: s electrons per atom {s_population:.2f}")
print(f"Temperature {temperature:.2f} K, thermal energy {kt:.4f} eV")
print(f"Thermally excited electrons per Te, p model: {thermal_simple:.1e}")
print(f"Thermally excited electrons per Te, extended: {thermal_extended:.1e}")
print(f"Rough lattice constant: {lattice_nm:.2f} nm")
print(f"Rough hole density: {hole_density:.0e} cm^-3")
print(f"Te density: {te_density:.2e} cm^-3")
print(f"Holes per Te: {holes_per_te:.4f}")
print(f"p electrons per Te with these holes: {6-holes_per_te:.4f}")
print(f"Extra Ge vacancies, share of cation sites: {100*extra_vacancy:.2f} %")
print("all assertions hold")
```

It prints:

```
Pairs (m, n) checked by explicit count: 168
Ge atom, LDA: s level -11.44 eV, p level -3.92 eV, p electrons 2
Sb atom, LDA: s level -13.16 eV, p level -4.97 eV, p electrons 3
Te atom, LDA: s level -15.45 eV, p level -6.10 eV, p electrons 4
Lower bound on gap, cation minus Te p level: 1.12 eV
Example Ge2Sb2Te5: m = 2  n = 1
Vacancy fraction of cation sites: 1/5
Cell: lattice sites 160  Ge 32  Sb 32  Te 80  vacancies 16
p electrons in cell: 480
p electrons per Te: 6.0
p electrons per lattice site: 3.0
p electrons per atom: 3.333
p states in lower group: 240  upper group: 192
Hoppings: pp sigma 2.0 eV, pp pi -0.5 eV
Gap of nearest-neighbour p model: 1.29 eV
Vacancies all filled: p electrons per Te 6.5
Vacancies all filled: electrons above gap in cell 40
One further Ge removed: holes in cell 2
Extended model: ss -1.0 eV, sp 1.2 eV, second-neighbour pp sigma 0.3 eV
Extended model: filled spatial states 384
Extended model: spacing at filling level 0.634 eV
Extended model: mean spacing of nearby levels 0.023 eV
Extended model: s electrons per atom 1.93
Temperature 358.15 K, thermal energy 0.0309 eV
Thermally excited electrons per Te, p model: 2.1e-10
Thermally excited electrons per Te, extended: 1.4e-06
Rough lattice constant: 0.60 nm
Rough hole density: 1e+20 cm^-3
Te density: 1.85e+22 cm^-3
Holes per Te: 0.0054
p electrons per Te with these holes: 5.9946
Extra Ge vacancies, share of cation sites: 0.27 %
all assertions hold
```
